# Valley splitting in a biaxially tensile (110) silicon film: a program that tests the result

```python
"""Conduction-valley splitting of a biaxially tensile (110) silicon film.

Result under test, with equal in-plane strain e and a stress-free surface:
    E[001] - E[100] = Xi_u * e * (C11 + 2 C12) / (C11 + C12 + 2 C44)  > 0
so the fourfold [100],[010] group is lowest; in a (001) film it is
    E[001] - E[100] = -Xi_u * e * (C11 + 2 C12) / C11  < 0.
The shear strain exy of the (110) film lowers the [001] pair at second order
through the two bands that meet at X; this correction is tested as well.

C11, C12, C44: elastic constants; Xi_u: uniaxial deformation potential;
D: shear coupling of the two bands at X (multiplies the tensor strain exy);
ml, mt: valley masses in units of the free-electron mass;
k0: distance of the valley minimum from X; G: band gap at that minimum.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar

# Rough typical silicon parameters and the chosen film
C11, C12, C44 = 166.0, 64.0, 80.0       # GPa
Xi_u, D = 9.0, 14.0                     # eV
ml, mt = 0.92, 0.19
lattice = 0.543                         # nm
k0_fraction = 0.15                      # in units of 2 pi / lattice
strain = 0.008
thickness = 10.0                        # nm
temperature = 300.0                     # K
density = 1e17                          # cm^-3
remote_gap = 3.0                        # eV, scale for remote bands

h2 = const.hbar**2 / const.m_e / const.e * 1e18     # hbar^2/m0, eV nm^2
kT = const.k * temperature / const.e
k0 = k0_fraction * 2 * np.pi / lattice
G = 2 * h2 * k0**2 / ml
inv_M = 1 / mt - 1
n110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
n001 = np.array([0.0, 0.0, 1.0])


def film_strain(normal, e, c11, c12, c44):
    """Full strain tensor from zero traction on the film surface."""
    I = np.eye(3)
    cubic = np.zeros((3, 3, 3, 3))
    for i in range(3):
        cubic[i, i, i, i] = 1
    C = (c12 * np.einsum('ij,kl->ijkl', I, I)
         + c44 * (np.einsum('ik,jl->ijkl', I, I)
                  + np.einsum('il,jk->ijkl', I, I))
         + (c11 - c12 - 2 * c44) * cubic)
    plane = e * (I - np.outer(normal, normal))
    K = np.einsum('ijkl,j,l->ik', C, normal, normal)
    traction = np.einsum('ijkl,kl,j->i', C, plane, normal)
    b = np.linalg.solve(K, -traction)
    return plane + (np.outer(b, normal) + np.outer(normal, b)) / 2


def factor110(c11, c12, c44):
    return (c11 + 2 * c12) / (c11 + c12 + 2 * c44)


# Test: the most general linear coupling allowed by the symmetry of a valley
rng = np.random.default_rng(4)
coupling = rng.normal(size=(3, 3))
coupling = coupling + coupling.T
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        if abs(R[2, 2]) == 1:           # keeps the axis of the [001] pair
            group.append(R)
T_z = sum(R @ coupling @ R.T for R in group) / len(group)
xi_d_test, xi_u_test = T_z[0, 0], T_z[2, 2] - T_z[0, 0]
assert np.allclose(T_z, xi_d_test * np.eye(3)
                   + xi_u_test * np.outer(n001, n001), atol=1e-12)
cyc = np.eye(3)[[1, 2, 0]]
T_1 = cyc @ T_z @ cyc.T                 # the two other valley axes
T_2 = cyc @ T_1 @ cyc.T

# Test: splitting and its sign for many stable cubic crystals
for _ in range(200):
    c11, c12, c44 = 1.0, rng.uniform(-0.45, 0.95), rng.uniform(0.05, 1.5)
    s110 = film_strain(n110, 0.01, c11, c12, c44)
    s001 = film_strain(n001, 0.01, c11, c12, c44)
    shift_z, shift_1, shift_2 = [np.sum(T * s110) for T in (T_z, T_1, T_2)]
    expected = xi_u_test * 0.01 * factor110(c11, c12, c44)
    assert np.isclose(shift_1, shift_2, atol=1e-11)
    assert np.isclose(shift_z - shift_1, expected, atol=1e-11)
    expected = -xi_u_test * 0.01 * (c11 + 2 * c12) / c11
    assert np.isclose(np.sum((T_z - T_1) * s001), expected, atol=1e-11)
    assert s110[2, 2] > s110[0, 0] and s001[2, 2] < s001[0, 0]

# Silicon film: strain components against the closed form
eps = film_strain(n110, strain, C11, C12, C44)
eps001 = film_strain(n001, strain, C11, C12, C44)
q = n110 @ eps @ n110
q_formula = -strain * (C11 + 3*C12 - 2*C44) / (C11 + C12 + 2*C44)
assert np.isclose(q, q_formula, rtol=1e-10)
assert np.isclose(eps[0, 0], (strain + q_formula) / 2, rtol=1e-10)
assert np.isclose(eps[0, 1], (q_formula - strain) / 2, rtol=1e-10)
assert np.allclose(eps[2], [0, 0, strain], atol=1e-14)
g = factor110(C11, C12, C44)
linear = Xi_u * (eps[2, 2] - eps[0, 0])
linear001 = Xi_u * (eps001[2, 2] - eps001[0, 0])


def lower_band(k, delta):
    """Lowest eigenvalue of the two-band Hamiltonian, k measured from X."""
    kx, ky, kz = k
    kinetic = h2 / 2 * (kz**2 / ml + (kx**2 + ky**2) / mt)
    a = h2 * k0 * kz / ml
    b = delta - h2 * kx * ky * inv_M
    return kinetic + np.linalg.eigvalsh(np.array([[a, b], [b, -a]]))[0]


def valley_bottom(delta):
    res = minimize_scalar(lambda kz: lower_band((0, 0, kz), delta),
                          bounds=(0, 2 * k0), method='bounded',
                          options={'xatol': 1e-10})
    return res.x, res.fun


bottom0 = valley_bottom(0.0)[1]


def shear_shift(delta):
    return valley_bottom(delta)[1] - bottom0


def net_splitting(e):
    s = film_strain(n110, e, C11, C12, C44)
    return Xi_u * (s[2, 2] - s[0, 0]) + shear_shift(D * s[0, 1])


# Test: both branches of the shear shift
for ratio in (0.1, 0.3, 0.45, 0.6, 0.9):
    d = ratio * G
    formula = -d**2 / G if d < G / 2 else G / 4 - d
    assert abs(shear_shift(-d) - formula) < 1e-8

delta = D * eps[0, 1]
eta = 2 * delta / G
shear = shear_shift(delta)
net = net_splitting(strain)
assert abs(net - (Xi_u * g * strain - (D * g * strain)**2 / G)) < 1e-8
assert net > 0 and linear001 < 0

# Test: the minimum found on the axis is the minimum in all three directions
kz_min, e_min = valley_bottom(delta)
free = minimize(lower_band, x0=[0.3, -0.2, k0], args=(delta,),
                method='Nelder-Mead',
                options={'xatol': 1e-7, 'fatol': 1e-13, 'maxiter': 4000})
assert abs(free.fun - e_min) < 1e-8
assert np.max(np.abs(free.x[:2])) < 1e-3

# Test: largest splitting and reversal strain of the two-band model;
# both depend strongly on the rough value of D
top = minimize_scalar(lambda e: -net_splitting(e), bounds=(0.002, 0.03),
                      method='bounded', options={'xatol': 1e-8})
e_top, s_top = top.x, -top.fun
assert abs(s_top - Xi_u**2 * G / (4 * D**2)) < 1e-7
assert abs(e_top / (Xi_u * G / (2 * D**2 * g)) - 1) < 1e-3
e_reverse = brentq(net_splitting, 0.02, 0.06)
assert Xi_u < D < 2 * Xi_u
assert abs(e_reverse / (G / (4 * g * (D - Xi_u))) - 1) < 1e-5
assert net_splitting(1.1 * e_reverse) < 0

# Test: inverse masses of the strained [001] valley from finite differences
step = 0.005
k_min = np.array([0.0, 0.0, kz_min])
W = np.zeros((3, 3))
for i in range(3):
    for j in range(3):
        a, b = step * np.eye(3)[i], step * np.eye(3)[j]
        W[i, j] = (lower_band(k_min + a + b, delta)
                   - lower_band(k_min + a - b, delta)
                   - lower_band(k_min - a + b, delta)
                   + lower_band(k_min - a - b, delta)) / (4 * step**2 * h2)
in_plane = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
w_normal, w_plane = n110 @ W @ n110, in_plane @ W @ in_plane
assert abs(w_normal / (1 / mt - abs(eta) * inv_M) - 1) < 1e-3
assert abs(w_plane / (1 / mt + abs(eta) * inv_M) - 1) < 1e-3
assert abs(W[2, 2] / ((1 - eta**2) / ml) - 1) < 1e-3
dos_factor = 1 / np.sqrt(np.linalg.det(W) * ml * mt**2)

# Confinement in the film: hard walls, parabolic valleys, in-plane momentum
# at the valley minimum
w_four = n110 @ np.diag([1 / ml, 1 / mt, 1 / mt]) @ n110
points = 1500
dx = thickness / (points + 1)


def well_level(w):
    t = h2 * w / (2 * dx**2)
    return eigh_tridiagonal(np.full(points, 2 * t), np.full(points - 1, -t),
                            select='i', select_range=(0, 0))[0][0]


conf_four, conf_two = well_level(w_four), well_level(w_normal)
for w, level in ((w_four, conf_four), (w_normal, conf_two)):
    assert abs(level / (h2 * np.pi**2 * w / (2 * thickness**2)) - 1) < 1e-4


# Populations: parabolic valleys, then a momentum sum over both bands
def band_sum(d, n):
    """Boltzmann sum for one pair of valleys, zero at the unstrained bottom."""
    kt = np.linspace(-3.2, 3.2, n)
    kz = np.linspace(-4.8, 4.8, n)
    kx, ky, kk = np.meshgrid(kt, kt, kz, indexing='ij', sparse=True)
    kin = h2 / 2 * (kk**2 / ml + (kx**2 + ky**2) / mt) - bottom0
    root = np.sqrt((h2 * k0 * kk / ml)**2 + (d - h2 * kx * ky * inv_M)**2)
    weight = np.exp(-(kin - root) / kT) + np.exp(-(kin + root) / kT)
    return weight.sum() * (kt[1] - kt[0])**2 * (kz[1] - kz[0])


def four_fraction(n):
    four = 2 * band_sum(0.0, n)
    two = band_sum(delta, n) * np.exp(-linear / kT)
    return four / (four + two)


frac_parabolic = 4 / (4 + 2 * dos_factor * np.exp(-net / kT))
frac_coarse, frac_full = four_fraction(81), four_fraction(121)
assert abs(frac_full - frac_coarse) < 2e-3
assert abs(frac_full - frac_parabolic) < 0.05
assert frac_full > 2 / 3
frac001 = 2 / (2 + 4 * np.exp(linear001 / kT))
dos_mass = (ml * mt**2)**(1 / 3)
N_four = 4 * 2 * (dos_mass * kT / (2 * np.pi * h2))**1.5 * 1e21


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("C11", C11, "GPa")
show("C12", C12, "GPa")
show("C44", C44, "GPa")
show("Xi_u", Xi_u, "eV")
show("D (shear coupling at X)", D, "eV")
show("ml", ml, "m0")
show("mt", mt, "m0")
show("lattice constant", lattice, "nm")
show("k0 in units of 2pi/a", k0_fraction)
show("k0", k0, "1/nm")
show("gap G at the valley minimum", G, "eV")
show("in-plane strain e", 100 * strain, "%")
show("normal strain q", 100 * q, "%")
show("exx = eyy", 100 * eps[0, 0], "%")
show("ezz", 100 * eps[2, 2], "%")
show("exy (tensor)", 100 * eps[0, 1], "%")
show("elastic factor g, (110)", g)
show("(110) linear splitting E[001]-E[100]", 1e3 * linear, "meV")
show("(001) film, normal strain", 100 * eps001[2, 2], "%")
show("(001) linear splitting E[001]-E[100]", 1e3 * linear001, "meV")
show("shear energy D*|exy|", 1e3 * abs(delta), "meV")
show("eta = 2 D exy / G", eta)
show("shear shift of [001] pair", 1e3 * shear, "meV")
show("(110) net splitting", 1e3 * net, "meV")
show("change of net splitting per 1 eV of Xi_u", 1e3 * g * strain, "meV")
show("largest net splitting", 1e3 * s_top, "meV")
show("strain at largest splitting", 100 * e_top, "%")
show("strain where shear branch changes", 100 * G / (2 * D * g), "%")
show("strain where valley order reverses", 100 * e_reverse, "%")
show("[001] valley mass along [110], strained", 1 / w_normal, "m0")
show("[001] valley mass along [1-10], strained", 1 / w_plane, "m0")
show("[001] valley longitudinal mass, strained", 1 / W[2, 2], "m0")
show("density-of-states factor of [001] pair", dos_factor)
show("film thickness", thickness, "nm")
show("fourfold mass along [110]", 1 / w_four, "m0")
show("confinement energy, fourfold", 1e3 * conf_four, "meV")
show("confinement energy, [001] pair, parabolic", 1e3 * conf_two, "meV")
show("confinement adds to splitting, parabolic", 1e3 * (conf_two - conf_four), "meV")
show("remote-band scale (D exy)^2/gap", 1e3 * delta**2 / remote_gap, "meV")
show("remote gap assumed", remote_gap, "eV")
show("temperature", temperature, "K")
show("kT", 1e3 * kT, "meV")
show("fourfold share, parabolic", 100 * frac_parabolic, "%")
show("fourfold share, two-band sum", 100 * frac_full, "%")
show("mesh shift of that share (81 to 121 points)",
     100 * (frac_full - frac_coarse), "percentage points", 2)
show("fourfold share without strain", 100 * 4 / 6, "%")
show("(001) film, twofold share, parabolic", 100 * frac001, "%")
show("electron density", density, "cm^-3")
show("effective density of states, fourfold", N_four, "cm^-3")
show("density / effective density of states", density / N_four, "", 2)
print("OK")
```

Output:

```
C11: 166 GPa
C12: 64 GPa
C44: 80 GPa
Xi_u: 9 eV
D (shear coupling at X): 14 eV
ml: 0.92 m0
mt: 0.19 m0
lattice constant: 0.543 nm
k0 in units of 2pi/a: 0.15
k0: 1.736 1/nm
gap G at the valley minimum: 0.499 eV
in-plane strain e: 0.8 %
normal strain q: -0.4062 %
exx = eyy: 0.1969 %
ezz: 0.8 %
exy (tensor): -0.6031 %
elastic factor g, (110): 0.7538
(110) linear splitting E[001]-E[100]: 54.28 meV
(001) film, normal strain: -0.6169 %
(001) linear splitting E[001]-E[100]: -127.5 meV
shear energy D*|exy|: 84.43 meV
eta = 2 D exy / G: -0.3384
shear shift of [001] pair: -14.28 meV
(110) net splitting: 39.99 meV
change of net splitting per 1 eV of Xi_u: 6.031 meV
largest net splitting: 51.56 meV
strain at largest splitting: 1.52 %
strain where shear branch changes: 2.364 %
strain where valley order reverses: 3.31 %
[001] valley mass along [110], strained: 0.2617 m0
[001] valley mass along [1-10], strained: 0.1491 m0
[001] valley longitudinal mass, strained: 1.039 m0
density-of-states factor of [001] pair: 1.105
film thickness: 10 nm
fourfold mass along [110]: 0.315 m0
confinement energy, fourfold: 11.94 meV
confinement energy, [001] pair, parabolic: 14.37 meV
confinement adds to splitting, parabolic: 2.428 meV
remote-band scale (D exy)^2/gap: 2.376 meV
remote gap assumed: 3 eV
temperature: 300 K
kT: 25.85 meV
fourfold share, parabolic: 89.48 %
fourfold share, two-band sum: 88.8 %
mesh shift of that share (81 to 121 points): -1.1e-08 percentage points
fourfold share without strain: 66.67 %
(001) film, twofold share, parabolic: 98.58 %
electron density: 1e+17 cm^-3
effective density of states, fourfold: 1.829e+19 cm^-3
density / effective density of states: 0.0055
OK
```
